# Crossover from extrinsic to intrinsic diffusion in heavily doped silicon: test program

```python
"""Extrinsic-to-intrinsic crossover of diffusion in donor-doped silicon.

Result under test: with the Morin-Maita density
    n_i^2 = 1.5e33 T^3 exp(-1.21 eV / kT)   (n_i in cm^-3, T in K)
the condition n_i = N for N = 1e19 cm^-3 is met near 1340 K.  There the
electron density n is still (1+sqrt(5))/2 times n_i, and diffusion by neutral
donor-defect pairs is enhanced by (n/n_i)*h, h = 1 + N/sqrt(N^2 + 4 n_i^2).
Symbols: N donor density, n and p electron and hole densities, T temperature,
k Boltzmann constant, E_F Fermi level, E_i its intrinsic position.
Densities are in cm^-3 and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

K_EV = const.k / const.e
DOPING = 1.0e19
PREFACTOR = np.sqrt(1.5e33)
HALF_ENERGY = 1.21 / 2
B_KELVIN = HALF_ENERGY / K_EV

# Rough typical silicon parameters, used for limits and neglected effects.
T_MELT = 1690.0
EPS_REL = 11.7
MASS_E = 1.08
MASS_H_LOW, MASS_H_HIGH = 0.80, 1.15
DONOR_BINDING = 0.045


def intrinsic_density(T):
    return PREFACTOR * T**1.5 * np.exp(-HALF_ENERGY / (K_EV * T))


def carrier_ratio(c):
    """n/n_i for c = N/n_i."""
    return (c + np.sqrt(c * c + 4)) / 2


def pair_factor(c):
    """Diffusivity by neutral pairs relative to its intrinsic value."""
    return carrier_ratio(c) * (1 + c / np.sqrt(c * c + 4))


def crossing(density_function, target=DOPING):
    return brentq(lambda T: np.log(density_function(T) / target), 700, 3500)


def band_density(mass, T):
    """Effective density of states of a parabolic band, cm^-3."""
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * T
                   / const.h**2)**1.5


# ---- carrier ratio from a numerical solution of charge neutrality
def neutrality_ratio(c):
    u = brentq(lambda x: np.exp(x) - np.exp(-x) - c, -1, 20, xtol=1e-13)
    return np.exp(u)


for c in (0.01, 0.3, 1.0, 4.0, 50.0):
    assert abs(neutrality_ratio(c) / carrier_ratio(c) - 1) < 1e-9

# ---- pair flux: gradient of C*n on a donor profile, n from neutrality
x_grid = np.linspace(0, 3, 601)
profile = 3 * np.exp(-x_grid**2) + 0.05          # C / n_i
pairs = profile * np.array([neutrality_ratio(c) for c in profile])
flux_direct = np.gradient(pairs, x_grid)[20:-20]
flux_formula = (pair_factor(profile) * np.gradient(profile, x_grid))[20:-20]
# Tolerance covers second-order finite-difference error on this grid.
assert np.max(np.abs(flux_direct - flux_formula)) < 1e-3 * np.max(
    np.abs(flux_direct))

# ---- crossing temperature by three roads
T_cross = crossing(intrinsic_density)
a_kelvin = 2 * B_KELVIN / 3
T_lambert = a_kelvin / lambertw(
    a_kelvin * (DOPING / PREFACTOR)**(-2 / 3)).real
iterates = [1000.0]
for _ in range(25):
    iterates.append(B_KELVIN / (1.5 * np.log(iterates[-1])
                                - np.log(DOPING / PREFACTOR)))
assert abs(T_cross - T_lambert) < 1e-6
assert abs(T_cross - iterates[-1]) < 1e-6
assert abs(T_cross - 1340) < 5
slope = -1.5 * T_cross / B_KELVIN
late_ratio = (iterates[7] - T_cross) / (iterates[6] - T_cross)
assert abs(late_ratio / slope - 1) < 0.01

# ---- sensitivity, tested by solving again for a doping 10 % higher
sensitivity = 1.5 + B_KELVIN / T_cross
shift_ten = crossing(intrinsic_density, 1.1 * DOPING) - T_cross
shift_ten_linear = T_cross * np.log(1.1) / sensitivity
assert abs(shift_ten / shift_ten_linear - 1) < 0.03   # second-order terms

# ---- width of the crossover
ratios = (3.0, 2.0, 1.2, 1.1)
width_T = []
for r in ratios:
    T_formula = crossing(intrinsic_density, DOPING / (r - 1 / r))
    T_direct = brentq(lambda T: neutrality_ratio(
        DOPING / intrinsic_density(T)) - r, 900, 3000)
    assert abs(T_formula - T_direct) < 1e-4
    width_T.append(T_formula)
assert width_T[-1] > T_MELT
c_melt = DOPING / intrinsic_density(T_MELT)
assert carrier_ratio(c_melt) > 1.1


# ---- neglected effect: uncertainty of the extrapolated n_i
def gap_varshni(T):
    return 1.17 - 4.73e-4 * T**2 / (T + 636)


def band_model(mass_h):
    return lambda T: (np.sqrt(band_density(MASS_E, T)
                              * band_density(mass_h, T))
                      * np.exp(-gap_varshni(T) / (2 * K_EV * T)))


T_band_low_mass = crossing(band_model(MASS_H_LOW))
T_band_high_mass = crossing(band_model(MASS_H_HIGH))
assert T_band_high_mass < T_cross < T_band_low_mass
assert max(abs(T_band_low_mass - T_cross),
           abs(T_band_high_mass - T_cross)) < 0.05 * T_cross


# ---- neglected effect: degeneracy, with Fermi-Dirac integrals
def fermi_half(eta):
    value = quad(lambda y: y * y / (1 + np.exp(y * y - eta)), 0, 9)[0]
    return 4 / np.sqrt(np.pi) * value


Nc = band_density(MASS_E, T_cross)
Nv = band_density(MASS_H_HIGH, T_cross)
ni_cross = intrinsic_density(T_cross)
eta_c = brentq(lambda e: Nc * fermi_half(e) - ni_cross, -15, 3)
eta_v = brentq(lambda e: Nv * fermi_half(e) - ni_cross, -15, 3)
eta_doped = brentq(lambda e: Nc * fermi_half(e)
                   - Nv * fermi_half(eta_c + eta_v - e) - DOPING, -15, 3)
ratio_fd = Nc * fermi_half(eta_doped) / ni_cross
defect_fd = np.exp(eta_doped - eta_c)      # exp((E_F - E_i)/kT)
golden = carrier_ratio(1.0)
assert abs(ratio_fd / golden - 1) < 0.03
assert abs(defect_fd / golden - 1) < 0.03


# ---- neglected effect: incomplete ionization, single level, spin factor 2
def ionized_fraction(T, n):
    return 1 / (1 + 2 * n / band_density(MASS_E, T)
                * np.exp(DONOR_BINDING / (K_EV * T)))


# At the shifted crossing the ionized density equals n_i, so n = golden*n_i.
T_ionized = brentq(lambda T: DOPING * ionized_fraction(
    T, golden * intrinsic_density(T)) - intrinsic_density(T), 900, 1600)
fraction = ionized_fraction(T_ionized, golden * intrinsic_density(T_ionized))
ni_shifted = intrinsic_density(T_ionized)
n_full = brentq(lambda n: n - ni_shifted**2 / n
                - DOPING * ionized_fraction(T_ionized, n), 1e17, 1e20)
assert abs(n_full / ni_shifted / golden - 1) < 1e-6
assert T_ionized < T_cross


# ---- neglected effect: screening and gap narrowing
def debye_length(T, carriers):
    """Metres, for a total density n + p in cm^-3."""
    return np.sqrt(EPS_REL * const.epsilon_0 * const.k * T
                   / (const.e**2 * carriers * 1e6))


def narrowing(T, carriers):
    """Energy gained by screening one electron and one hole, eV."""
    return const.e / (4 * np.pi * EPS_REL * const.epsilon_0
                      * debye_length(T, carriers))


n_cross, p_cross = golden * ni_cross, ni_cross / golden
screen = debye_length(T_cross, n_cross + p_cross)
poisson_scale = const.e**2 * 1e6 / (EPS_REL * const.epsilon_0
                                    * const.k * T_cross)


def poisson(s, y):
    charge = n_cross * np.exp(y[0]) - p_cross * np.exp(-y[0]) - DOPING
    return [y[1], screen**2 * poisson_scale * charge]


start = 1e-3
decay = solve_ivp(poisson, (0, 2), [start, -start], rtol=1e-10, atol=1e-14)
# Tolerance covers the weak nonlinearity, amplified by the growing solution.
assert abs(decay.y[0, -1] / (start * np.exp(-2)) - 1) < 0.01

# Charging work of one carrier in its own screening cloud, taken at small r.
r_small = 1e-4 * screen
cloud = (const.e / (4 * np.pi * EPS_REL * const.epsilon_0)
         * np.expm1(-r_small / screen) / r_small)
work = quad(lambda part: part * cloud, 0, 1)[0]
gap_shift = narrowing(T_cross, n_cross + p_cross)
assert abs(-2 * work / gap_shift - 1) < 1e-3

gap_excess = gap_shift - narrowing(T_cross, 2 * ni_cross)
T_narrow = crossing(lambda T: intrinsic_density(T) * np.exp(
    narrowing(T, np.sqrt(5) * DOPING) / (2 * K_EV * T)))
T_excess = crossing(lambda T: intrinsic_density(T) * np.exp(
    (narrowing(T, np.sqrt(5) * DOPING) - narrowing(T, 2 * DOPING))
    / (2 * K_EV * T)))
assert T_narrow < T_excess < T_cross
assert gap_excess < 0.1 * gap_shift

# ---- printed numbers
print(f"Donor density N: {DOPING:.2e} cm^-3")
print(f"Prefactor A: {PREFACTOR:.4e} cm^-3 K^-1.5")
print(f"b = 0.605 eV/k: {B_KELVIN:.1f} K")
print(f"N/A: {DOPING / PREFACTOR:.2f} K^1.5")
print(f"ln(N/A): {np.log(DOPING / PREFACTOR):.4f}")
for i in range(6):
    print(f"Iterate {i}: {iterates[i]:.1f} K")
print(f"Slope of iteration at crossing: {slope:.3f}")
print(f"Lambert form, a = 2b/3: {a_kelvin:.1f} K")
print(f"Crossing temperature: {T_cross:.1f} K = {T_cross - 273.15:.0f} C")
print(f"kT at crossing: {K_EV * T_cross:.4f} eV")
print(f"n_i at 1340 K: {intrinsic_density(1340.0):.3e} cm^-3")
print(f"At crossing: n {n_cross:.3e}, p {p_cross:.3e} cm^-3")
print(f"At crossing: n/n_i {golden:.3f}, h {pair_factor(1.) / golden:.3f},"
      f" pair factor {pair_factor(1.):.3f}")
print(f"E_F - E_i at crossing: {K_EV * T_cross * np.log(golden):.4f} eV")
print(f"Sensitivity S: {sensitivity:.2f}")
print(f"Shift for N 10 % higher: direct {shift_ten:.1f} K,"
      f" from S {shift_ten_linear:.1f} K")
for celsius in (900, 1000, 1100):
    T = celsius + 273.15
    c = DOPING / intrinsic_density(T)
    print(f"{celsius} C ({T:.0f} K): n_i {DOPING / c:.2e} cm^-3,"
          f" n/n_i {carrier_ratio(c):.2f}, pair factor {pair_factor(c):.2f}")
for r, T in zip(ratios, width_T):
    print(f"n/n_i = {r:.1f} at n_i/N = {1 / (r - 1 / r):.3f}: {T:.0f} K")
print(f"Melting point (rough input): {T_MELT:.0f} K")
print(f"At melting: n_i {DOPING / c_melt:.2e} cm^-3, n/n_i"
      f" {carrier_ratio(c_melt):.3f}, pair factor {pair_factor(c_melt):.3f}")
print("Rough gap input: 1.17 - 4.73e-4 T^2/(T + 636) eV")
print(f"Gap from this at crossing: {gap_varshni(T_cross):.3f} eV")
print(f"Electron mass (rough input): {MASS_E:.2f} m_e")
print(f"Band-model crossing, hole mass {MASS_H_LOW:.2f} m_e:"
      f" {T_band_low_mass:.0f} K")
print(f"Band-model crossing, hole mass {MASS_H_HIGH:.2f} m_e:"
      f" {T_band_high_mass:.0f} K")
print(f"Conduction-band density Nc at crossing: {Nc:.2e} cm^-3")
print(f"Fermi-Dirac: n/n_i {ratio_fd:.3f},"
      f" exp((E_F-E_i)/kT) {defect_fd:.3f}")
print(f"Donor binding (rough input): {DONOR_BINDING:.3f} eV")
print(f"Single-level donors: ionized {100 * fraction:.0f} %,"
      f" crossing {T_ionized:.0f} K, shift {T_ionized - T_cross:.0f} K")
print(f"Relative permittivity (rough input): {EPS_REL:.1f}")
print(f"Debye length at crossing: {screen * 1e9:.2f} nm")
print(f"Gap narrowing by screening, all carriers: {1e3 * gap_shift:.0f} meV,"
      f" crossing {T_narrow:.0f} K, shift {T_narrow - T_cross:.0f} K")
print(f"Gap narrowing by screening, extra carriers only: {1e3 * gap_excess:.1f} meV,"
      f" crossing {T_excess:.0f} K, shift {T_excess - T_cross:.1f} K")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Donor density N: 1.00e+19 cm^-3
Prefactor A: 3.8730e+16 cm^-3 K^-1.5
b = 0.605 eV/k: 7020.7 K
N/A: 258.20 K^1.5
ln(N/A): 5.5537
Iterate 0: 1000.0 K
Iterate 1: 1460.2 K
Iterate 2: 1306.0 K
Iterate 3: 1348.0 K
Iterate 4: 1335.8 K
Iterate 5: 1339.3 K
Slope of iteration at crossing: -0.286
Lambert form, a = 2b/3: 4680.5 K
Crossing temperature: 1338.5 K = 1065 C
kT at crossing: 0.1153 eV
n_i at 1340 K: 1.008e+19 cm^-3
At crossing: n 1.618e+19, p 6.180e+18 cm^-3
At crossing: n/n_i 1.618, h 1.447, pair factor 2.342
E_F - E_i at crossing: 0.0555 eV
Sensitivity S: 6.75
Shift for N 10 % higher: direct 19.2 K, from S 18.9 K
900 C (1173 K): n_i 3.92e+18 cm^-3, n/n_i 2.90, pair factor 5.18
1000 C (1273 K): n_i 7.09e+18 cm^-3, n/n_i 1.93, pair factor 3.04
1100 C (1373 K): n_i 1.19e+19 cm^-3, n/n_i 1.51, pair factor 2.09
n/n_i = 3.0 at n_i/N = 0.375: 1166 K
n/n_i = 2.0 at n_i/N = 0.667: 1262 K
n/n_i = 1.2 at n_i/N = 2.727: 1568 K
n/n_i = 1.1 at n_i/N = 5.238: 1757 K
Melting point (rough input): 1690 K
At melting: n_i 4.22e+19 cm^-3, n/n_i 1.125, pair factor 1.258
Rough gap input: 1.17 - 4.73e-4 T^2/(T + 636) eV
Gap from this at crossing: 0.741 eV
Electron mass (rough input): 1.08 m_e
Band-model crossing, hole mass 0.80 m_e: 1369 K
Band-model crossing, hole mass 1.15 m_e: 1317 K
Conduction-band density Nc at crossing: 2.65e+20 cm^-3
Fermi-Dirac: n/n_i 1.616, exp((E_F-E_i)/kT) 1.630
Donor binding (rough input): 0.045 eV
Single-level donors: ionized 86 %, crossing 1309 K, shift -29 K
Relative permittivity (rough input): 11.7
Debye length at crossing: 1.83 nm
Gap narrowing by screening, all carriers: 67 meV, crossing 1279 K, shift -60 K
Gap narrowing by screening, extra carriers only: 3.7 meV, crossing 1335 K, shift -3.1 K
ALL CHECKS PASSED
```
